# Time-Step Error of Drift Velocity in Monte Carlo Transport: a numerical check

```python
"""
Result under test: a carrier flies freely for dt, then suffers one collision
test of probability P that redraws its velocity from a zero-mean thermal law.
With x = dt/tau and a = e E/m its time-averaged drift is
    a tau (x/2) coth(x/2)   for P = 1 - exp(-x),
    a tau (1 - x/2)         for P = x, 0 < x <= 1.
tau: mean time between true collisions; m: effective mass; E: field.
Scaled tests use a = tau = 1. The example uses rough values for silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def exponential_factor(x):
    return 0.5 * x / np.tanh(0.5 * x)


def linear_factor(x):
    return 1.0 - 0.5 * x


def drift_from_chain(x, p):
    """Scaled drift from the stationary law of steps since last collision."""
    size = int(40 / x) + 2
    transfer = np.zeros((size, size))
    transfer[0, :] = p
    for age in range(size - 1):
        transfer[age + 1, age] += 1.0 - p
    transfer[-1, -1] += 1.0 - p
    system = transfer - np.eye(size)
    system[-1, :] = 1.0                      # normalization
    right = np.zeros(size)
    right[-1] = 1.0
    weights = np.linalg.solve(system, right)
    return x * np.sum(weights * (np.arange(size) + 0.5))


def simulate(x, p, rng, carriers=40000, warm=60, keep=200, thermal=2.0):
    """Return path/time, mean before test, mean after test, early mean."""
    velocity = thermal * rng.standard_normal(carriers)
    sums = np.zeros(3)
    early = None
    for step in range(1, warm + keep + 1):
        path = velocity * x + 0.5 * x * x
        velocity = velocity + x
        before = velocity.mean()
        hit = rng.random(carriers) < p
        velocity[hit] = thermal * rng.standard_normal(hit.sum())
        if step == 2:
            early = velocity.mean()
        if step > warm:
            sums += [path.mean() / x, before, velocity.mean()]
    return (*list(sums / keep), early)


# Stationary distribution against both closed results
for x in (0.05, 0.1, 0.2, 0.5, 1.0):
    assert abs(drift_from_chain(x, -np.expm1(-x)) - exponential_factor(x)) < 1e-9
    assert abs(drift_from_chain(x, x) - linear_factor(x)) < 1e-9
assert abs(drift_from_chain(3.0, -np.expm1(-3.0)) - exponential_factor(3.0)) < 1e-9

# Error orders measured on the stationary distribution
exp_errors = [drift_from_chain(x, -np.expm1(-x)) - 1 for x in (0.1, 0.05)]
lin_errors = [drift_from_chain(x, x) - 1 for x in (0.1, 0.05)]
exp_ratio = exp_errors[0] / exp_errors[1]
lin_ratio = lin_errors[0] / lin_errors[1]
assert abs(exp_ratio - 4) < 0.01 and abs(lin_ratio - 2) < 0.001

# Small-step series and error bound
s = sp.symbols("s", positive=True)
series = sp.series(s * (1 / (1 - sp.exp(-s)) - sp.Rational(1, 2)), s, 0, 5).removeO()
assert sp.expand(series - (1 + s**2 / 12 - s**4 / 720)) == 0
grid = np.linspace(0.05, 30, 2000)
excess = exponential_factor(grid) - 1
assert np.all(excess > 0) and np.all(excess < grid**2 / 12)

# Thermal ensemble; tolerance is about six standard errors of the averages
rng = np.random.default_rng(12345)
x_mc = 0.8
p_mc = -np.expm1(-x_mc)
mc_exp = simulate(x_mc, p_mc, rng)
mc_lin = simulate(x_mc, x_mc, rng)
for result, p, factor in ((mc_exp, p_mc, exponential_factor(x_mc)),
                          (mc_lin, x_mc, linear_factor(x_mc))):
    after = x_mc * (1 - p) / p
    assert abs(result[0] - factor) < 0.008
    assert abs(result[1] - x_mc / p) < 0.008
    assert abs(result[2] - after) < 0.008
    assert abs(result[3] - after * (1 - (1 - p)**2)) < 0.05

# Same Poisson events: kept at true times, or moved to the ends of steps
events = np.cumsum(rng.exponential(size=2_000_000))
true_flights = np.diff(events)
true_drift = np.sum(true_flights**2) / (2 * np.sum(true_flights))
assert abs(true_drift - 1) < 0.008
moved_drift = {}
for x in (1.0, 2.0):
    flights = x * np.diff(np.unique(np.ceil(events / x)))
    moved_drift[x] = np.sum(flights**2) / (2 * np.sum(flights))
    assert abs(moved_drift[x] - exponential_factor(x)) < 0.01
    assert abs(flights.mean() - x / -np.expm1(-x)) < 0.01

# Example inputs: rough typical silicon values
mass_long, mass_trans = 0.92, 0.19
tau_fs, field_mv_cm, temperature = 200.0, 1e-4, 300.0
density_cm3, saturation_cm_s = 1e15, 1e7
breakdown_mv_cm, gap_ev = 0.3, 1.1
hot_temperature, mobility_exponent = 350.0, -2.4
mass = 3 / (1 / mass_long + 2 / mass_trans)
tau = tau_fs * 1e-15
field = field_mv_cm * 1e8
mobility = const.e * tau / (mass * const.m_e) * 1e4
drift = mobility * field * 1e-2

# Equal filling of six valleys gives the same drift in every direction
inverse_masses = [np.diag([1 / mass_long if i == axis else 1 / mass_trans
                           for i in range(3)]) for axis in (0, 0, 1, 1, 2, 2)]
direction = np.array([1.0, 2.0, -2.0]) / 3
assert np.allclose(np.mean(inverse_masses, axis=0) @ direction, direction / mass)

print(f"Longitudinal, transverse mass: {mass_long}, {mass_trans} m_e")
print(f"Conductivity mass: {mass:.4f} m_e")
print(f"Collision time: {tau_fs:.0f} fs; temperature: {temperature:.0f} K")
print(f"Field: {field_mv_cm:.4f} MV/cm")
print(f"Mobility e tau/m: {mobility:.0f} cm2/Vs")
print(f"Continuous-time drift: {drift:.4e} cm/s")
print("dt(fs) x P_exp | drift exp, linear (cm/s) | errors exp, linear (%)")
for dt_fs in (10, 20, 40, 100, 200):
    x = dt_fs / tau_fs
    p = -np.expm1(-x)
    fe, fl = drift_from_chain(x, p), drift_from_chain(x, x)
    print(f"{dt_fs:4d} {x:.2f} {p:.5f} | {drift*fe:.4e} {drift*fl:.4e}"
          f" | {100*(fe-1):+.4f} {100*(fl-1):+.2f}")

x_exp = brentq(lambda x: exponential_factor(x) - 1.01, 0.01, 2)
x_lin = brentq(lambda x: linear_factor(x) - 0.99, 0.001, 1)
assert abs(drift_from_chain(x_exp, -np.expm1(-x_exp)) - 1.01) < 1e-8
assert abs(drift_from_chain(x_lin, x_lin) - 0.99) < 1e-8
print(f"Largest step for 1% error, exponential rule: {x_exp*tau_fs:.1f} fs")
print(f"Largest step for 1% error, linear rule: {x_lin*tau_fs:.1f} fs")
print(f"Ratio of these steps: {x_exp/x_lin:.1f}")
print(f"Error ratio on halving x=0.1, exponential: {exp_ratio:.4f}")
print(f"Error ratio on halving x=0.1, linear: {lin_ratio:.4f}")

# Flight moments by explicit summation for a 40 fs step
dt_fs = 40.0
x = dt_fs / tau_fs
number = np.arange(1, 1001)
for name, p in (("exponential", -np.expm1(-x)), ("linear", x)):
    probability = p * (1 - p)**(number - 1)
    mean = np.sum(probability * number * dt_fs)
    square = np.sum(probability * (number * dt_fs)**2)
    assert abs(mean - dt_fs / p) < 1e-8
    assert abs(square - dt_fs**2 * (2 - p) / p**2) < 1e-5
    print(f"40 fs, {name}: mean flight {mean:.2f} fs,"
          f" mean square {square:.0f} fs2")
    print(f"  mean square/(2 mean): {square/(2*mean):.2f} fs")
    print(f"  sampled before, after test: {drift*x/p:.4e},"
          f" {drift*x*(1-p)/p:.4e} cm/s")

print(f"Ensemble x=0.8, drift/(a tau), exponential: {mc_exp[0]:.3f}"
      f" (formula {exponential_factor(x_mc):.3f})")
print(f"Ensemble x=0.8, drift/(a tau), linear: {mc_lin[0]:.3f}"
      f" (formula {linear_factor(x_mc):.3f})")
print(f"Poisson events at true times, drift/(a tau): {true_drift:.3f}")
print(f"Same events moved to step ends, x=1: {moved_drift[1.0]:.3f}"
      f" (formula {exponential_factor(1.0):.3f})")

# Acoustic-phonon rate grows as sqrt(energy); compare transport averages
def maxwell_integral(power):
    return quad(lambda z: 2 * z**(2 * power + 1) * np.exp(-z*z), 0, np.inf)[0]


norm = maxwell_integral(0.5)
mean_rate = maxwell_integral(1.0) / norm
transport_time = maxwell_integral(1.0) / maxwell_integral(1.5)
acoustic_ratio = transport_time * mean_rate
assert abs(acoustic_ratio - 8 / (3 * np.pi)) < 1e-8

# Effective density of states from the Boltzmann integral over wavevectors
thermal_energy = const.k * temperature
gaussian = quad(lambda z: np.exp(-z*z), -np.inf, np.inf)[0]
states = 12.0                               # six valleys, two spins
for relative_mass in (mass_long, mass_trans, mass_trans):
    scale = np.sqrt(2 * relative_mass * const.m_e * thermal_energy) / const.hbar
    states *= scale * gaussian / (2 * np.pi)
dos_mass = (36 * mass_long * mass_trans**2)**(1 / 3) * const.m_e
closed_states = 2 * (dos_mass * thermal_energy / (2*np.pi*const.hbar**2))**1.5
assert abs(states / closed_states - 1) < 1e-8

saturation_loss = 1 - 1 / (1 + drift / saturation_cm_s)
mean_speed = np.sqrt(8 * thermal_energy / (np.pi * mass * const.m_e))
thermal_ev = thermal_energy / const.e
broadening_ev = const.hbar / tau / const.e
print("Neglected effects, rough silicon estimates:")
print(f"Acoustic transport time * mean rate: {acoustic_ratio:.4f}")
print(f"Rough saturation velocity: {saturation_cm_s:.0e} cm/s")
print(f"Linear-in-field saturation formula, overstates low-field drift loss: {100*saturation_loss:.2f} %")
print(f"Valley drift, field along long axis: {drift*mass/mass_long:.3e} cm/s")
print(f"Valley drift, field across long axis: {drift*mass/mass_trans:.3e} cm/s")
print(f"Electron density: {density_cm3:.0e} cm^-3")
print(f"Effective density of states: {states*1e-6:.2e} cm^-3")
print(f"Band-edge occupation: {density_cm3/(states*1e-6):.1e}")
print(f"Broadening hbar/tau: {broadening_ev:.5f} eV; kT: {thermal_ev:.5f} eV")
print(f"Broadening/kT: {broadening_ev/thermal_ev:.3f}")
print(f"Rough mobility exponent in temperature: {mobility_exponent}")
print(f"Mobility factor at {hot_temperature:.0f} K:"
      f" {(hot_temperature/temperature)**mobility_exponent:.2f}")
print(f"Rough breakdown field: {breakdown_mv_cm} MV/cm")
print(f"Field/breakdown field: {field_mv_cm/breakdown_mv_cm:.1e}")
print(f"Rough band gap: {gap_ev} eV")
print(f"Band-to-band tunnelling distance gap/(eE): {gap_ev/field*1e9:.2e} nm")
print(f"Mean thermal speed times tau: {mean_speed*tau*1e9:.1f} nm")
print("checks complete")
```

Output:

```
Longitudinal, transverse mass: 0.92, 0.19 m_e
Conductivity mass: 0.2583 m_e
Collision time: 200 fs; temperature: 300 K
Field: 0.0001 MV/cm
Mobility e tau/m: 1362 cm2/Vs
Continuous-time drift: 1.3617e+05 cm/s
dt(fs) x P_exp | drift exp, linear (cm/s) | errors exp, linear (%)
  10 0.05 0.04877 | 1.3620e+05 1.3277e+05 | +0.0208 -2.50
  20 0.10 0.09516 | 1.3628e+05 1.2936e+05 | +0.0833 -5.00
  40 0.20 0.18127 | 1.3662e+05 1.2255e+05 | +0.3331 -10.00
 100 0.50 0.39347 | 1.3900e+05 1.0213e+05 | +2.0747 -25.00
 200 1.00 0.63212 | 1.4733e+05 6.8086e+04 | +8.1977 -50.00
Largest step for 1% error, exponential rule: 69.4 fs
Largest step for 1% error, linear rule: 4.0 fs
Ratio of these steps: 17.3
Error ratio on halving x=0.1, exponential: 3.9995
Error ratio on halving x=0.1, linear: 2.0000
40 fs, exponential: mean flight 220.67 fs, mean square 88561 fs2
  mean square/(2 mean): 200.67 fs
  sampled before, after test: 1.5024e+05, 1.2301e+05 cm/s
40 fs, linear: mean flight 200.00 fs, mean square 72000 fs2
  mean square/(2 mean): 180.00 fs
  sampled before, after test: 1.3617e+05, 1.0894e+05 cm/s
Ensemble x=0.8, drift/(a tau), exponential: 1.052 (formula 1.053)
Ensemble x=0.8, drift/(a tau), linear: 0.602 (formula 0.600)
Poisson events at true times, drift/(a tau): 1.000
Same events moved to step ends, x=1: 1.082 (formula 1.082)
Neglected effects, rough silicon estimates:
Acoustic transport time * mean rate: 0.8488
Rough saturation velocity: 1e+07 cm/s
Linear-in-field saturation formula, overstates low-field drift loss: 1.34 %
Valley drift, field along long axis: 3.824e+04 cm/s
Valley drift, field across long axis: 1.851e+05 cm/s
Electron density: 1e+15 cm^-3
Effective density of states: 2.74e+19 cm^-3
Band-edge occupation: 3.6e-05
Broadening hbar/tau: 0.00329 eV; kT: 0.02585 eV
Broadening/kT: 0.127
Rough mobility exponent in temperature: -2.4
Mobility factor at 350 K: 0.69
Rough breakdown field: 0.3 MV/cm
Field/breakdown field: 3.3e-04
Rough band gap: 1.1 eV
Band-to-band tunnelling distance gap/(eE): 1.10e+05 nm
Mean thermal speed times tau: 42.3 nm
checks complete
```
